# Magnons in an easy-axis antiferromagnet: dispersion, gap, spin-flop instability

## 1. Model and conventions

Premises:

- The lattice consists of two interpenetrating sublattices $A$ and $B$ with $N$ sites each and periodic boundaries. Each site has $z$ nearest neighbours, all on the other sublattice, at vectors $\boldsymbol\delta$. With every $\boldsymbol\delta$ the set contains $-\boldsymbol\delta$.
- Spins are dimensionless operators of length $S\ge 1$.
- Each nearest-neighbour bond $\langle ij\rangle$ is counted once, and $J>0$ is antiferromagnetic.
- The easy axis is $z$, with single-ion anisotropy $D>0$.
- A uniform field $B\ge 0$ points along $z$. The moment of a spin is taken as $+g\mu_B\mathbf S$ with $g>0$. The opposite sign convention replaces $B$ by $-B$ and exchanges the two magnon branches.

$$
\mathcal H=J\sum_{\langle ij\rangle}\mathbf S_i\cdot\mathbf S_j-D\sum_i (S_i^z)^2-g\mu_B B\sum_i S_i^z .
$$

Fields are written as flux densities. Three energies will appear:

$$
\varepsilon_E=JSz\equiv g\mu_B B_E,\qquad
\varepsilon_A=(2S-1)D\equiv g\mu_B B_A,\qquad
h=g\mu_B B .
$$

$B_E$ is the exchange field and $B_A$ the anisotropy field. The factor $2S-1$ is derived in Section 2.

The reference state is collinear: $S^z=+S$ on $A$ and $S^z=-S$ on $B$. At $B=0$ it minimises the exchange and anisotropy energies of a product state separately.

## 2. From spins to bosons

Holstein–Primakoff bosons count deviations from the reference state. On $A$,

$$
S^z=S-a^\dagger a,\qquad S^+=\sqrt{2S-a^\dagger a}\;a,\qquad S^-=(S^+)^\dagger ,
$$

and on $B$,

$$
S^z=-S+b^\dagger b,\qquad S^-=\sqrt{2S-b^\dagger b}\;b,\qquad S^+=(S^-)^\dagger .
$$

**Square root.** Acting on a one-boson state, $\sqrt{2S-a^\dagger a}\,a$ gives $\sqrt{2S}$ times the vacuum. Its normal-ordered form is therefore $\sqrt{2S}\,a$ plus terms with at least three operators.

**Truncation.** Each term of $\mathcal H$ is normal-ordered, and terms with four or more operators are dropped. This is the approximation of linear spin-wave theory.

**One bond**, $i\in A$, $j\in B$:

$$
S_i^zS_j^z\to -S^2+S\,(a_i^\dagger a_i+b_j^\dagger b_j),
$$

$$
\tfrac12(S_i^+S_j^-+S_i^-S_j^+)\to S\,(a_ib_j+a_i^\dagger b_j^\dagger).
$$

**Anisotropy.** With $n=a^\dagger a$ and $n^2=n+a^\dagger a^\dagger aa$,

$$
-D(S-n)^2=-DS^2+2DSn-Dn^2\to -DS^2+(2S-1)D\,a^\dagger a .
$$

Sublattice $B$ gives the same with $b$. This fixes $\varepsilon_A=(2S-1)D$.

**Zeeman term.** The constants of the two sublattices cancel:

$$
-h\sum_i S_i^z= h\sum_{i\in A}a_i^\dagger a_i-h\sum_{j\in B}b_j^\dagger b_j .
$$

**Sum.** Each site belongs to $z$ bonds and there are $Nz$ bonds in all. Hence

$$
\mathcal H_2=E_0+(\varepsilon_E+\varepsilon_A+h)\sum_{i\in A} a_i^\dagger a_i+(\varepsilon_E+\varepsilon_A-h)\sum_{j\in B} b_j^\dagger b_j+JS\sum_{\langle ij\rangle}(a_ib_j+a_i^\dagger b_j^\dagger),
$$

$$
E_0=-NzJS^2-2NDS^2 .
$$

## 3. Fourier transformation

Use opposite phases on the two sublattices:

$$
a_i=\frac1{\sqrt N}\sum_{\mathbf k}e^{i\mathbf k\cdot\mathbf r_i}a_{\mathbf k},\qquad
b_j=\frac1{\sqrt N}\sum_{\mathbf k}e^{-i\mathbf k\cdot\mathbf r_j}b_{\mathbf k}.
$$

Here $\mathbf k$ runs over the $N$ vectors of the magnetic Brillouin zone, the zone of one sublattice. Put $\mathbf r_j=\mathbf r_i+\boldsymbol\delta$. The sum over $i$ forces equal wavevectors:

$$
\sum_{\langle ij\rangle}a_ib_j=\sum_{\mathbf k}\Big(\sum_{\boldsymbol\delta}e^{-i\mathbf k\cdot\boldsymbol\delta}\Big)a_{\mathbf k}b_{\mathbf k}
=z\sum_{\mathbf k}\gamma_{\mathbf k}a_{\mathbf k}b_{\mathbf k},\qquad
\gamma_{\mathbf k}=\frac1z\sum_{\boldsymbol\delta}e^{i\mathbf k\cdot\boldsymbol\delta}.
$$

The pairing of $\boldsymbol\delta$ with $-\boldsymbol\delta$ makes $\gamma_{\mathbf k}$ real, and $|\gamma_{\mathbf k}|\le1$ because it is an average of phase factors.

With $P=\varepsilon_E+\varepsilon_A$ and $Q_{\mathbf k}=\varepsilon_E\gamma_{\mathbf k}$,

$$
\mathcal H_2=E_0+\sum_{\mathbf k}\Big[(P+h)a_{\mathbf k}^\dagger a_{\mathbf k}+(P-h)b_{\mathbf k}^\dagger b_{\mathbf k}+Q_{\mathbf k}(a_{\mathbf k}b_{\mathbf k}+a_{\mathbf k}^\dagger b_{\mathbf k}^\dagger)\Big].
$$

## 4. Bogoliubov transformation

Drop the label $\mathbf k$ and set

$$
a=u\alpha-v\beta^\dagger,\qquad b=u\beta-v\alpha^\dagger,\qquad u=\cosh\theta,\quad v=\sinh\theta .
$$

**Commutators.** For bosons $\alpha,\beta$,

$$
[a,a^\dagger]=u^2-v^2=1,\qquad [a,b]=-uv+uv=0,
$$

and likewise $[b,b^\dagger]=1$. The transformation is canonical.

**Products.**

$$
a^\dagger a+b^\dagger b=(u^2+v^2)(\alpha^\dagger\alpha+\beta^\dagger\beta)+2v^2-2uv(\alpha\beta+\alpha^\dagger\beta^\dagger),
$$

$$
ab+a^\dagger b^\dagger=(u^2+v^2)(\alpha\beta+\alpha^\dagger\beta^\dagger)-2uv(\alpha^\dagger\alpha+\beta^\dagger\beta+1),
$$

$$
a^\dagger a-b^\dagger b=\alpha^\dagger\alpha-\beta^\dagger\beta .
$$

The third line shows that the field term stays diagonal for any $\theta$.

**Choice of $\theta$.** The coefficient of $\alpha\beta+\alpha^\dagger\beta^\dagger$ must vanish:

$$
-2uvP+(u^2+v^2)Q=0\quad\Longrightarrow\quad \tanh2\theta=\frac QP .
$$

A real solution requires $|Q|<P$. This holds for $\varepsilon_A>0$, and for $\varepsilon_A=0$ wherever $|\gamma_{\mathbf k}|<1$. Then

$$
\cosh2\theta=\frac P\varepsilon,\qquad \sinh2\theta=\frac Q\varepsilon,\qquad \varepsilon=\sqrt{P^2-Q^2}.
$$

**Diagonal part.** The coefficient of $\alpha^\dagger\alpha+\beta^\dagger\beta$ is

$$
P\cosh2\theta-Q\sinh2\theta=\frac{P^2-Q^2}{\varepsilon}=\varepsilon ,
$$

and the constant is

$$
2v^2P-2uvQ=P(\cosh2\theta-1)-Q\sinh2\theta=\varepsilon-P .
$$

**Result.**

$$
\mathcal H_2=E_0+\sum_{\mathbf k}(\varepsilon_{\mathbf k}-P)+\sum_{\mathbf k}\Big[(\varepsilon_{\mathbf k}+h)\alpha_{\mathbf k}^\dagger\alpha_{\mathbf k}+(\varepsilon_{\mathbf k}-h)\beta_{\mathbf k}^\dagger\beta_{\mathbf k}\Big],
$$

$$
\boxed{\;\hbar\omega_{\mathbf k}^{\pm}=JSz\sqrt{\Big(1+\frac{B_A}{B_E}\Big)^2-\gamma_{\mathbf k}^2}\;\pm g\mu_BB\;}
$$

**Spin of the branches.** Total $S^z$ equals $\sum_{\mathbf k}(b^\dagger_{\mathbf k} b_{\mathbf k}-a^\dagger_{\mathbf k} a_{\mathbf k})=\sum_{\mathbf k}(\beta^\dagger_{\mathbf k}\beta_{\mathbf k}-\alpha^\dagger_{\mathbf k}\alpha_{\mathbf k})$. An $\alpha$ magnon carries $-1$ and is raised by the field. A $\beta$ magnon carries $+1$ and is lowered.

## 5. Gap and long-wavelength form

Rewrite the zero-field energy as

$$
\varepsilon_{\mathbf k}^2=\varepsilon_A(2\varepsilon_E+\varepsilon_A)+\varepsilon_E^2(1-\gamma_{\mathbf k}^2).
$$

The second term is non-negative and vanishes at $\mathbf k=0$, where $\gamma=1$. The gap is therefore

$$
\boxed{\;\Delta=\varepsilon_{0}=g\mu_B\sqrt{B_A(2B_E+B_A)}\;}
$$

**Square lattice**, spacing $\ell$, $z=4$:

$$
\gamma_{\mathbf k}=\tfrac12(\cos k_x\ell+\cos k_y\ell).
$$

$|\gamma_{\mathbf k}|=1$ requires both cosines to be $+1$ or both to be $-1$. The second case, $(\pi/\ell,\pi/\ell)$, is a reciprocal vector of the sublattice and hence equivalent to $\mathbf k=0$. The minimum in the magnetic zone is therefore at $\mathbf k=0$. The maximum, $\varepsilon_E+\varepsilon_A$, lies where $\gamma_{\mathbf k}=0$.

For small $k=|\mathbf k|$,

$$
\gamma_{\mathbf k}= 1-\tfrac14k^2\ell^2+O(k^4),\qquad 1-\gamma_{\mathbf k}^2=\tfrac12k^2\ell^2+O(k^4),
$$

so that, to order $k^2$,

$$
\varepsilon_{\mathbf k}^2=\Delta^2+(\hbar ck)^2,\qquad \hbar c=\frac{\varepsilon_E\ell}{\sqrt2}=2\sqrt2\,JS\ell .
$$

At $B_A=0$ the gap closes and $\varepsilon_{\mathbf k}\to\hbar ck$: the dispersion is linear.

## 6. Softening of the lower branch

The lower branch is $\varepsilon_{\mathbf k}-h$. The field shifts it rigidly, so it first reaches zero at $\mathbf k=0$, when $h=\Delta$:

$$
\boxed{\;B_c=\sqrt{B_A(2B_E+B_A)}\;}
$$

For $B<B_c$ all magnon energies are positive and the collinear state is stable within $\mathcal H_2$. For $B>B_c$ each added $\beta_0$ magnon lowers the energy, so $\mathcal H_2$ has no lower bound. The collinear state is then unstable.

## 7. Relation to the spin-flop field

Compare product states in which every $A$ spin is fully polarised along $\mathbf n_A$ and every $B$ spin along $\mathbf n_B$. Both directions lie in one plane containing $z$, at angles $\theta_A,\theta_B$ from $z$.

**Anisotropy energy.** For a spin polarised along $\mathbf n$, the component along $\mathbf n$ has mean square $S^2$. A perpendicular component has mean square $S/2$, and the symmetrised cross term has zero mean. Hence

$$
\langle(S^z)^2\rangle=S^2\cos^2\theta+\tfrac S2\sin^2\theta=S(S-\tfrac12)\cos^2\theta+\tfrac S2 .
$$

The angle-dependent part of the anisotropy energy is $-\tfrac12S\varepsilon_A\cos^2\theta$, with the same $\varepsilon_A$ as in the magnon problem.

**Energy function.** The energy per $AB$ pair is $Sw-DS$, with

$$
w=\varepsilon_E\cos(\theta_A-\theta_B)-\tfrac12\varepsilon_A(\cos^2\theta_A+\cos^2\theta_B)-h(\cos\theta_A+\cos\theta_B).
$$

**Collinear state**, $\theta_A=0$, $\theta_B=\pi$: $w=-\varepsilon_E-\varepsilon_A$.

**Flopped state**, $\theta_A=-\theta_B=\theta$:

$$
w=(2\varepsilon_E-\varepsilon_A)\cos^2\theta-2h\cos\theta-\varepsilon_E .
$$

Take $\varepsilon_A<\varepsilon_E$. For $h\le 2\varepsilon_E-\varepsilon_A$ the minimum is at

$$
\cos\theta=\frac{h}{2\varepsilon_E-\varepsilon_A},\qquad w=-\varepsilon_E-\frac{h^2}{2\varepsilon_E-\varepsilon_A}.
$$

**Equal energies** define the spin-flop field:

$$
\boxed{\;B_{sf}=\sqrt{B_A(2B_E-B_A)}\;}
$$

At this field $\cos\theta=\sqrt{B_A/(2B_E-B_A)}$, which is at most 1 because $B_A<B_E$. The state with the lower energy changes there from zero net moment to a finite one.

**Stability of the collinear state.** The second derivatives of $w$ at $(0,\pi)$ are

$$
w_{AA}=\varepsilon_E+\varepsilon_A+h,\qquad w_{BB}=\varepsilon_E+\varepsilon_A-h,\qquad w_{AB}=-\varepsilon_E ,
$$

with determinant

$$
w_{AA}w_{BB}-w_{AB}^2=\varepsilon_A(2\varepsilon_E+\varepsilon_A)-h^2 .
$$

It vanishes at $h=\Delta$. The static stability limit and the magnon softening give the same $B_c$.

**Stability of the flopped state.** At $(\theta,-\theta)$, with $h=(2\varepsilon_E-\varepsilon_A)\cos\theta$, the second derivatives satisfy $w_{AA}=w_{BB}$. The two in-plane stiffnesses are

$$
w_{AA}+w_{AB}=(2\varepsilon_E+\varepsilon_A)\cos^2\theta-\varepsilon_A,\qquad
w_{AA}-w_{AB}=(2\varepsilon_E-\varepsilon_A)\sin^2\theta .
$$

The first becomes negative when $\cos^2\theta<\varepsilon_A/(2\varepsilon_E+\varepsilon_A)$, that is, below

$$
B_-=(2B_E-B_A)\sqrt{\frac{B_A}{2B_E+B_A}}=\frac{B_{sf}^2}{B_c}.
$$

Since $B_{sf}<B_c$, the order is $B_-<B_{sf}<B_c$. The canted flopped state requires $B<2B_E-B_A$. Between $B_-$ and the smaller of $B_c$ and $2B_E-B_A$, both states are therefore minima of $w$ against in-plane rotations. On raising the field, the lower magnon branch thus softens at $B_c$, above the field $B_{sf}$ where the energies cross.

## 8. Illustration: a K₂NiF₄-type square-lattice layer

Take a model layer of this type: one square lattice, no coupling to other layers, field along the easy axis. All its parameters are assumed:

- spin $S$ = 1 and $g$ = 2
- exchange $J$ = 10 meV and anisotropy $D$ = 0.1 meV
- spacing $\ell$ = 0.4 nm

**Energies and fields.**

$\varepsilon_E=4JS$ = 40.0 meV, so $B_E$ = 346 T.

$\varepsilon_A=(2S-1)D$ = 0.100 meV, so $B_A$ = 0.864 T.

**Gap and slope.**

$\Delta=\sqrt{\varepsilon_A(2\varepsilon_E+\varepsilon_A)}$ = 2.83 meV.

$\hbar c=2\sqrt2\,JS\ell$ = 11.3 meV nm.

**Branches in a field of 10 T.** The Zeeman shift is $g\mu_BB$ = 1.16 meV.

| $\mathbf k$ | $\gamma_{\mathbf k}$ | $\varepsilon_{\mathbf k}$ (meV) | $\hbar\omega^+$ (meV) | $\hbar\omega^-$ (meV) |
|---|---|---|---|---|
| $(0,0)$ | 1 | 2.83 | 3.99 | 1.67 |
| $(\pi/2\ell,0)$ | 1/2 | 34.76 | 35.91 | 33.60 |
| $(\pi/\ell,0)$ | 0 | 40.10 | 41.26 | 38.94 |

All energies are positive, so the collinear state is stable at this field.

**Critical fields of the model.**

- limit of the flopped state: $B_-$ = 24.39 T
- equal energies: $B_{sf}$ = 24.42 T
- softening of the lower branch at $\mathbf k=0$: $B_c$ = 24.45 T

At $B_{sf}$ the flopped spins have $\cos\theta$ = 0.0354. The lower branch softens within one percent of the spin-flop field, because $B_A$ is less than a hundredth of $B_E$ in this model.